# Scattering of scalar waves and phonons by a pair of defects: verification in Python

```python
# Result under test: two identical weak isotropic scatterers a distance d apart
# scatter scalar waves of wavenumber k, averaged over the direction of the pair
# axis, R = 1 + j0(kd)^2 times as strongly as two independent scatterers.
# With the heat-flow weight 1 - cos(theta) the ratio is 1 + j0^2 - j1^2.
# j0, j1: spherical Bessel functions; f: scattering amplitude (a length);
# eps: relative mass change; kappa: relative stiffness change of a defect.
# Lengths in nm, frequencies in THz, speeds in km/s, so 2 pi nu / v is in 1/nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import spherical_jn


def j0(x):
    return spherical_jn(0, x)


def j1(x):
    return spherical_jn(1, x)


def total_formula(x):
    return 1 + j0(x)**2


def transport_formula(x):
    return 1 + j0(x)**2 - j1(x)**2


# Product grid on the unit sphere; the weights sum to one.
mu_nodes, mu_weights = np.polynomial.legendre.leggauss(24)
n_phi = 48
phi = 2 * np.pi * np.arange(n_phi) / n_phi
MU, PHI = np.meshgrid(mu_nodes, phi, indexing="ij")
SIN = np.sqrt(1 - MU**2)
directions = np.stack([SIN * np.cos(PHI), SIN * np.sin(PHI), MU], axis=-1)
directions = directions.reshape(-1, 3)
sphere_w = np.repeat(mu_weights / 2, n_phi) / n_phi
incident = np.array([0.0, 0.0, 1.0])


def pair_strength(kd, weight=lambda c: np.ones_like(c)):
    """Ratio from the definition: average |1 + exp(i q.d)|^2 over axes and exits."""
    phase = kd * ((incident - directions) @ directions.T)
    axis_mean = np.abs(1 + np.exp(1j * phase))**2 @ sphere_w
    angular = sphere_w * weight(directions[:, 2])
    return np.sum(angular * axis_mean) / (2 * np.sum(angular))


for x in (0.05, 0.7, 2.0, np.pi, 5.0, 7.0):
    assert abs(pair_strength(x) - total_formula(x)) < 1e-9
    assert abs(pair_strength(x, lambda c: 1 - c) - transport_formula(x)) < 1e-9
    # axis average at fixed scattering angle
    for theta in (0.4, 1.5, 2.9):
        exit_dir = np.array([np.sin(theta), 0.0, np.cos(theta)])
        phase = x * (directions @ (incident - exit_dir))
        mean_power = np.sum(sphere_w * np.abs(1 + np.exp(1j * phase))**2)
        assert abs(mean_power - 2 * (1 + j0(2*x*np.sin(theta/2)))) < 1e-9
    # remaining integral over scattering angle
    integral = quad(lambda t: 0.5*np.sin(t)*j0(2*x*np.sin(t/2)), 0, np.pi)[0]
    assert abs(integral - j0(x)**2) < 1e-9
    # exit average at fixed axis
    for mu in (0.0, 0.35, 1.0):
        axis = np.array([np.sqrt(1 - mu**2), 0.0, mu])
        phase = x * ((incident - directions) @ axis)
        mean_power = np.sum(sphere_w * np.abs(1 + np.exp(1j * phase))**2) / 2
        assert abs(mean_power - (1 + j0(x) * np.cos(x * mu))) < 1e-9


def unitary_amplitude(k, f_born):
    return 1 / (1 / f_born - 1j * k)


def coupled_numeric(k, d, f):
    """Solve the two coupled scatterers for each incidence, then average."""
    g = np.exp(1j * k * d) / d
    matrix = np.array([[1, -f * g], [-f * g, 1]])
    exit_phase = np.exp(-1j * k * d * mu_nodes)
    mean = 0.0
    for mu, w in zip(mu_nodes, mu_weights / 2):
        psi = np.linalg.solve(matrix, np.array([1, np.exp(1j * k * d * mu)]))
        amplitude = f * (psi[0] + psi[1] * exit_phase)
        sigma = 4 * np.pi * np.sum(mu_weights / 2 * np.abs(amplitude)**2)
        forward = f * (psi[0] + psi[1] * np.exp(-1j * k * d * mu))
        extinction = 4 * np.pi / k * forward.imag
        assert abs(sigma / extinction - 1) < 1e-8   # flux conservation
        mean += w * sigma
    return mean / (8 * np.pi * abs(f)**2)


def coupled_formula(k, d, f):
    x, fg = k * d, f * np.exp(1j * k * d) / d
    return 0.5 * ((1 + j0(x))**2 / abs(1 - fg)**2
                  + (1 - j0(x))**2 / abs(1 + fg)**2)


for k, d, f_born in ((1.0, 1.0, 0.2), (2.0, 1.3, -0.3), (0.5, 4.0, 0.9)):
    f = unitary_amplitude(k, f_born)
    assert abs(coupled_numeric(k, d, f) - coupled_formula(k, d, f)) < 1e-9
for x in (0.5, 1.0, 2.5):
    f_small = 1e-4
    f = unitary_amplitude(x, f_small)
    slope = (coupled_numeric(x, 1.0, f) - total_formula(x)) / f_small
    # the next order in f is about 1e-4 times a factor of a few
    assert abs(slope - 4 * j0(x) * np.cos(x)) < 3e-3


def sphere_amplitude(k, radius, eps):
    """tan(delta)/k of the s wave for a sphere of density 1 + eps."""
    k_in = k * np.sqrt(1 + eps)
    delta = np.arctan(k / k_in * np.tan(k_in * radius)) - k * radius
    return np.tan(delta) / k


def mass_amplitude(k, volume, eps):
    return k**2 * volume * eps / (4 * np.pi)


for eps in (-0.5, 0.3, 1.6):
    ratio = sphere_amplitude(0.02, 1.0, eps) / mass_amplitude(0.02, 4*np.pi/3, eps)
    assert abs(ratio - 1) < 1e-3    # size correction is of order (k radius)^2

# Stiffness change: integral of exp(-ik'.r) div(dC grad exp(ik.r)), Gaussian dC.
line = np.linspace(-6, 6, 37)
step = line[1] - line[0]
X, Y, Z = np.meshgrid(line, line, line, indexing="ij")
bump = np.exp(-(X**2 + Y**2 + Z**2) / 2)
k_size = 0.6
for theta in (0.3, 1.2, 2.6):
    k_out = k_size * np.array([np.sin(theta), 0, np.cos(theta)])
    source = (-1j * k_size * Z - k_size**2) * bump * np.exp(1j * k_size * Z)
    value = np.sum(source * np.exp(-1j * (k_out[0]*X + k_out[2]*Z))) * step**3
    q2 = (2 * k_size * np.sin(theta / 2))**2
    expected = -k_size**2 * np.cos(theta) * (2*np.pi)**1.5 * np.exp(-q2 / 2)
    assert abs(value - expected) < 1e-5

# Elastic waves: mass defect, longitudinal (L) and transverse (T) branches.
outer = directions[:, :, None] * directions[:, None, :]
projector = {"L": outer, "T": np.eye(3) - outer}


def elastic_pair_ratio(omega_d, speed, branch):
    def correlation(s, size):
        wave = np.exp(1j * size / speed[s] * directions[:, 2])
        return np.einsum("n,nij->ij", sphere_w * wave, projector[s])
    shared = alone = 0.0
    for s in ("L", "T"):
        states = speed[s]**-3
        shared += states * np.sum(correlation(branch, omega_d)
                                  * correlation(s, omega_d).conj()).real
        alone += states * np.sum(correlation(branch, 0.0)
                                 * correlation(s, 0.0).conj()).real
    return 1 + shared / alone


for x in (0.5, 2.0, 4.5):
    for branch in ("L", "T"):
        same = elastic_pair_ratio(x, {"L": 1.0, "T": 1.0}, branch)
        assert abs(same - total_formula(x)) < 1e-9

# Spring chain: ring of equal masses against the sine law.
n_ring = 40
ring = 2*np.eye(n_ring) - np.roll(np.eye(n_ring), 1, 0) - np.roll(np.eye(n_ring), -1, 0)
ring_freq = np.sqrt(np.clip(np.linalg.eigvalsh(ring), 0, None))
sine_law = np.sort(2 * np.abs(np.sin(np.pi * np.arange(n_ring) / n_ring)))
assert np.max(np.abs(ring_freq - sine_law)) < 1e-6

# Worked example: germanium pairs in silicon, rough typical inputs.
lattice, speed, nu = 0.543, 6.0, 1.0
mass_host, mass_guest = 28.09, 72.63
branch_speed = {"L": 9.0, "T": 5.4}
kappa, top_nu, fraction = -0.25, 4.5, 0.01
conductivity, heat_capacity = 150.0, 1.7e6
volume = lattice**3 / 8
bond = np.sqrt(3) / 4 * lattice
eps = mass_guest / mass_host - 1
k = 2 * np.pi * nu / speed
f_born = mass_amplitude(k, volume, eps)
f = unitary_amplitude(k, f_born)
sigma = 4 * np.pi * f_born**2
radius = (3 * volume / (4 * np.pi))**(1 / 3)
debye_speed = ((branch_speed["L"]**-3 + 2*branch_speed["T"]**-3) / 3)**(-1/3)
free_path = volume / (fraction * sigma) / 1000
size_error = sphere_amplitude(k, radius, eps) / f_born - 1
chain_shift = np.arcsin(nu / top_nu) / (nu / top_nu) - 1
grey_path = 3 * conductivity / (heat_capacity * speed * 1e3) * 1e9
peak = minimize_scalar(lambda y: -y**4 / np.sinh(y / 2)**2,
                       bounds=(1, 8), method="bounded").x
peak_temperature = const.h * nu * 1e12 / (const.k * peak)
distances = (bond, 1.0, 2.0, speed / nu / 2, 4.5)

print("INPUTS (rough typical values)")
print(f"lattice constant {lattice:.3f} nm; frequency {nu:.1f} THz")
print(f"mean sound speed used {speed:.1f} km/s")
print(f"L and T speeds {branch_speed['L']:.1f}, {branch_speed['T']:.1f} km/s")
print(f"Debye mean of these speeds {debye_speed:.2f} km/s")
print(f"atomic masses Si, Ge {mass_host:.2f}, {mass_guest:.2f} u")
print(f"stiffness change kappa {kappa:.2f}; Ge fraction {100*fraction:.1f} at.%")
print(f"top frequency of chain estimate {top_nu:.1f} THz")
print(f"conductivity at 300 K {conductivity:.0f} W/(m K)")
print(f"heat capacity at 300 K {heat_capacity/1e6:.1f} MJ/(m^3 K)")
print("SINGLE DEFECT")
print(f"atomic volume {volume:.5f} nm^3; nearest distance {bond:.4f} nm")
print(f"relative mass change eps {eps:.3f}")
print(f"wavelength {speed/nu:.2f} nm; wavenumber k {k:.4f} 1/nm")
print(f"amplitude f_B {f_born:.5f} nm; k f_B {k*f_born:.5f}")
print(f"f_B / nearest distance {f_born/bond:.4f}")
print(f"single cross section {sigma:.3e} nm^2")
print("PAIR RATIOS: d (nm), kd, j0, j1, total, transport")
for d in distances:
    x = k * d
    print(f"{d:.3f} {x:.4f} {j0(x):+.4f} {j1(x):+.4f} "
          f"{total_formula(x):.4f} {transport_formula(x):.4f}")
print("FIXED AXIS, total ratio: d (nm), along wave, across wave")
for d in distances:
    x = k * d
    print(f"{d:.3f} {1+j0(x)*np.cos(x):.4f} {1+j0(x):.4f}")
print("MEAN FREE PATH from Ge at this frequency (one mean speed, mass change only)")
print(f"independent atoms {free_path:.2f} um")
print(f"all in nearest pairs {free_path/transport_formula(k*bond):.2f} um")
print("NEGLECTED EFFECTS on total ratio:")
print("d (nm), simple, multiple scatt., L in, T in, stiffness")
for d in distances:
    x = k * d
    stiff = pair_strength(x, lambda c: (eps - kappa * c)**2)
    omega_d = 2 * np.pi * nu * d
    print(f"{d:.3f} {total_formula(x):.4f} {coupled_formula(k, d, f):.4f} "
          f"{elastic_pair_ratio(omega_d, branch_speed, 'L'):.4f} "
          f"{elastic_pair_ratio(omega_d, branch_speed, 'T'):.4f} {stiff:.4f}")
print("transport ratio with stiffness change: d (nm), ratio")
for d in distances:
    stiff = pair_strength(k*d, lambda c: (1 - c) * (eps - kappa * c)**2)
    print(f"{d:.3f} {stiff:.4f}")
print(f"spreading the mass over a uniform sphere changes f_B by {100*size_error:.2f} %")
print(f"chain dispersion raises k by {100*chain_shift:.2f} %")
print(f"grey mean free path at 300 K {grey_path:.0f} nm")
print(f"heat capacity peaks at this frequency at {peak_temperature:.1f} K")
close = coupled_formula(0.001, 1.0, unitary_amplitude(0.001, 0.1))
print(f"coupled ratio at d = 10 f_B, kd = 0.001: {close:.3f}")
print("checks complete")
```

Printed output:

```
INPUTS (rough typical values)
lattice constant 0.543 nm; frequency 1.0 THz
mean sound speed used 6.0 km/s
L and T speeds 9.0, 5.4 km/s
Debye mean of these speeds 5.97 km/s
atomic masses Si, Ge 28.09, 72.63 u
stiffness change kappa -0.25; Ge fraction 1.0 at.%
top frequency of chain estimate 4.5 THz
conductivity at 300 K 150 W/(m K)
heat capacity at 300 K 1.7 MJ/(m^3 K)
SINGLE DEFECT
atomic volume 0.02001 nm^3; nearest distance 0.2351 nm
relative mass change eps 1.586
wavelength 6.00 nm; wavenumber k 1.0472 1/nm
amplitude f_B 0.00277 nm; k f_B 0.00290
f_B / nearest distance 0.0118
single cross section 9.637e-05 nm^2
PAIR RATIOS: d (nm), kd, j0, j1, total, transport
0.235 0.2462 +0.9899 +0.0816 1.9800 1.9733
1.000 1.0472 +0.8270 +0.3123 1.6839 1.5864
2.000 2.0944 +0.4135 +0.4362 1.1710 0.9807
3.000 3.1416 +0.0000 +0.3183 1.0000 0.8987
4.500 4.7124 -0.2122 -0.0450 1.0450 1.0430
FIXED AXIS, total ratio: d (nm), along wave, across wave
0.235 1.9601 1.9899
1.000 1.4135 1.8270
2.000 0.7933 1.4135
3.000 1.0000 1.0000
4.500 1.0000 0.7878
MEAN FREE PATH from Ge at this frequency (one mean speed, mass change only)
independent atoms 20.77 um
all in nearest pairs 10.52 um
NEGLECTED EFFECTS on total ratio:
d (nm), simple, multiple scatt., L in, T in, stiffness
0.235 1.9800 2.0259 1.9839 1.9761 1.9820
1.000 1.6839 1.6885 1.7363 1.6356 1.7145
2.000 1.1710 1.1698 1.2254 1.1332 1.2312
3.000 1.0000 1.0000 0.9306 1.0405 1.0332
4.500 1.0450 1.0450 0.9926 1.0258 1.0462
transport ratio with stiffness change: d (nm), ratio
0.235 1.9748
1.000 1.6074
2.000 1.0140
3.000 0.9014
4.500 1.0356
spreading the mass over a uniform sphere changes f_B by 1.35 %
chain dispersion raises k by 0.84 %
grey mean free path at 300 K 44 nm
heat capacity peaks at this frequency at 12.5 K
coupled ratio at d = 10 f_B, kd = 0.001: 2.469
checks complete
```
